# Exchange-correlation potentials from correlated wave functions: the RKS formula: verification in Python

```python
# Ryabinkin-Kohut-Staroverov (RKS) formula, hartree atomic units:
#   vxc = vhole + eKS - eWF + tauWF/rhoWF - tauKS/rhoKS   (mRKS: Pauli tau_P = tau - tau_W)
# vhole: potential of the xc hole; eKS = sum n_i eps_i phi_i^2/rho; eWF = G(r,r)/rho,
# G_pq = <a_q^+ [a_p,H]> generalized Fock matrix; tau = (1/2) grad.grad' gamma.
# Part A: 3 spinless fermions on a 1D grid, exact; reference vxc from density inversion.
# Part B: Be atom, FCI/cc-pVDZ, self-consistent mRKS.
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, dft

EV = physical_constants['Hartree energy in eV'][0]

def newton(F, x, tol, jac=None):
    x = x.copy()
    for it in range(80):
        f = F(x)
        if abs(f).max() < tol:
            return x
        if jac is None:
            J = np.array([(F(x + 1e-6*e) - f)/1e-6 for e in np.eye(len(x))]).T
        else:
            J = jac(x)
        d = np.linalg.lstsq(J, -f, rcond=1e-10)[0]
        s = min(1.0, 1.0/abs(d).max())
        while s > 1e-6 and np.linalg.norm(F(x + s*d)) >= np.linalg.norm(f):
            s /= 2
        x = x + s*d
    raise AssertionError('Newton did not converge')

def ekt_ionization(G, gam, thr):
    occ, U = np.linalg.eigh(gam)
    X = U[:, occ > thr]/np.sqrt(occ[occ > thr])
    return -np.linalg.eigvalsh(X.T @ (0.5*(G + G.T)) @ X)[-1]

# ---------------- Part A: grid model (densities are site probabilities) ----------------
M, h, Z, N = 45, 0.5, 3.0, 3
x = (np.arange(M) - M//2)*h
w = 1/np.sqrt((x[:, None] - x[None, :])**2 + 1)
v = -Z/np.sqrt(x**2 + 1)
T = np.eye(M)/h**2 - (np.eye(M, k=1) + np.eye(M, k=-1))/(2*h**2)

def hamiltonian(n):
    conf = list(itertools.combinations(range(M), n))
    idx = {c: i for i, c in enumerate(conf)}
    C = np.array(conf)
    diag = n/h**2 + v[C].sum(1)
    for a, b in itertools.combinations(range(n), 2):
        diag = diag + w[C[:, a], C[:, b]]
    rows, cols = [], []
    for i, c in enumerate(conf):
        for a in range(n):
            j = idx.get(c[:a] + (c[a] + 1,) + c[a+1:])
            if j is not None:
                rows.append(i); cols.append(j)
    K = sp.coo_matrix((np.full(len(rows), -0.5/h**2), (rows, cols)), shape=(len(conf),)*2)
    return (K + K.T + sp.diags(diag)).tocsr(), C

PERMS = [((0,1,2),1), ((1,2,0),1), ((2,0,1),1), ((1,0,2),-1), ((0,2,1),-1), ((2,1,0),-1)]
H3, C3 = hamiltonian(3)
E3, c3 = eigsh(H3, k=1, which='SA', tol=0, ncv=60, v0=np.ones(H3.shape[0]))
E3, c3 = E3[0], c3[:, 0]
Psi = np.zeros((M, M, M))
for p, s in PERMS:
    Psi[C3[:, p[0]], C3[:, p[1]], C3[:, p[2]]] = s*c3/np.sqrt(6)
H2, C2 = hamiltonian(2)
E2, Phi = np.linalg.eigh(H2.toarray())
Ion = E2[0] - E3

def rdm_fock(P):
    gam = 3*np.einsum('xjk,yjk->xy', P, P)
    G = (T + np.diag(v)) @ gam + 6*np.einsum('xjk,yjk->xy', w[:, :, None]*P, P)
    return gam, G
def lap(f):
    g = np.pad(f, 1)
    return (g[2:] - 2*f + g[:-2])/h**2
def tau(gam):
    g = np.pad(gam, 1); d = np.diag(g); o = np.diag(g, 1)
    bond = d[1:] + d[:-1] - 2*o            # squared forward differences
    return (bond[1:] + bond[:-1])/(4*h**2)
def tauP(gam):
    r = np.sqrt(np.diag(gam))
    return tau(gam) - tau(np.outer(r, r))

gam, G = rdm_fock(Psi)
n = np.diag(gam).copy()
pair = 6*(Psi**2).sum(2)
vH = w @ n
vhole = (pair*w).sum(1)/n - vH
assert abs(pair.sum(1)/n - N + 1).max() < 1e-10
assert abs(tau(gam) - np.diag(T @ gam) - lap(n)/4).max() < 1e-12
dyson = np.sqrt(6)*Psi[:, C2[:, 0], C2[:, 1]] @ Phi
G_dyson = (dyson*(E3 - E2)) @ dyson.T
assert abs(G - G_dyson).max() < 1e-9 and abs(G - G.T).max() < 1e-9
eWF = np.diag(G_dyson)/n
o = np.linalg.eigh(T + np.diag(v))[1]      # bare determinant: not stationary
Pdet = sum(s*np.einsum('i,j,k->ijk', o[:, p[0]], o[:, p[1]], o[:, p[2]]) for p, s in PERMS)/np.sqrt(6)
Gdet = rdm_fock(Pdet)[1]
assert abs(Gdet - Gdet.T).max() > 1e-3
I_ekt = ekt_ionization(G, gam, 1e-8)
assert -1e-6 < I_ekt - Ion < 1e-2

def ks(u):
    e, f = np.linalg.eigh(T + np.diag(v + u))
    return e, f, (f[:, :N]**2).sum(1)
def chi(u):
    e, f, _ = ks(u)
    out = np.zeros((M, M))
    for i in range(N):
        pr = f[:, [i]]*f[:, N:]
        out += 2*(pr/(e[i] - e[N:])) @ pr.T
    return out/n[:, None]
u_fa = (N - 1)/N*vH
u_ref = newton(lambda u: (ks(u)[2] - n)/n, u_fa, 1e-10, chi)
u_ref += -Ion - ks(u_ref)[0][N-1]
vxc_ref = u_ref - vH

def rks(u, kin):
    e, f, nk = ks(u)
    c = -Ion - e[N-1]
    fo = f[:, :N]
    eKS = (fo**2 @ (e[:N] + c))/nk
    kk = kin(fo @ fo.T)/nk
    return vhole + eKS - eWF + kin(gam)/n - kk, eKS, kk, nk, c
err = [abs(rks(u_ref, k)[0] - vxc_ref).max() for k in (tau, tauP)]
assert max(err) < 1e-6 and abs(vxc_ref - vhole).max() > 0.02
vt, _, _, nk, c = rks(u_fa, tauP)          # single update from a wrong potential
step = w @ nk + vt - u_fa
sq = lambda a: lap(np.sqrt(a))/np.sqrt(a)
assert abs(step).max() > 1e-2
assert abs(step - (c + w @ nk - vH + 0.5*(sq(n) - sq(nk)))).max() < 1e-7
assert abs(vH + rks(u_fa, tau)[0] - u_fa - (c + 0.25*(lap(n)/n - lap(nk)/nk))).max() < 1e-7
assert np.linalg.eigvalsh(w)[0] > 0        # Hartree energy strictly convex
def res_m(u):
    r = rks(u, tauP)
    return w @ r[3] + r[0] - u
u_m = newton(res_m, vH + vhole, 1e-9)
u_r = newton(lambda u: vH + rks(u, tau)[0] - u, vH + vhole, 1e-9)
fix = [abs(u_m - u_ref).max(), abs(u_r - u_ref).max()]
assert max(fix) < 1e-6
_, eKS, kKS, _, _ = rks(u_ref, tauP)
n_ion = np.bincount(C2.ravel(), np.repeat(Phi[:, 0]**2, 2), M)
t = int(np.argmin(abs(x - 9.0)))
v_removed = -(w @ (n - n_ion))[t]
assert abs(eWF[t] + Ion) < 1e-2 and abs(eKS[t] + Ion) < 1e-2
assert abs(vxc_ref[t] - vhole[t]) < 1e-2 and abs(vhole[t] - v_removed) < 1e-2

print(f'A: M = {M} points, h = {h} bohr, Z = {Z}, N = {N} spinless')
print(f'E(N) = {E3:.6f} Ha, E(N-1) = {E2[0]:.6f} Ha')
print(f'I = {Ion:.6f} Ha, I_EKT = {I_ekt:.6f} Ha')
print('KS eps (Ha):', ' '.join(f'{e:.6f}' for e in ks(u_ref)[0][:N]))
print(f'max|G - G_Dyson| = {abs(G - G_dyson).max():.1e} Ha')
print(f'max|G - G^T|: exact {abs(G - G.T).max():.1e}, bare det {abs(Gdet - Gdet.T).max():.4f} Ha')
print(f'max|formula - inversion|: RKS {err[0]:.1e}, mRKS {err[1]:.1e} Ha')
print(f'max|fixed point - inversion|: RKS {fix[1]:.1e}, mRKS {fix[0]:.1e} Ha')
print('x(bohr) rho(1/bohr) vhole eKS eWF tauP_WF/rho tauP_KS/rho vxc (Ha)')
for xx in (0, 1, 2, 4, 6, 9):
    i = int(np.argmin(abs(x - xx)))
    print(f'{x[i]:.1f} {n[i]/h:.5f} {vhole[i]:.5f} {eKS[i]:.5f} {eWF[i]:.5f} '
          f'{tauP(gam)[i]/n[i]:.5f} {kKS[i]:.5f} {vxc_ref[i]:.5f}')
print(f'potential of rho(N-1)-rho(N) at x = {x[t]:.1f} bohr: {v_removed:.5f} Ha')

# ---------------- Part B: Be atom ----------------
mol = gto.M(atom='Be 0 0 0', basis='cc-pvdz', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.kernel()
C = mf.mo_coeff; no = C.shape[1]
h1 = C.T @ mf.get_hcore() @ C
Tm = C.T @ mol.intor('int1e_kin') @ C
eri = np.einsum('abcd,ap,bq,cr,ds->pqrs', mol.intor('int2e'), C, C, C, C, optimize=True)
def run_fci(k, ne):
    s = fci.direct_spin1.FCI(mol); s.conv_tol = 1e-12
    e, ci = s.kernel(h1[:k, :k].copy(), eri[:k, :k, :k, :k].copy(), k, ne)
    return e, ci, fci.direct_spin1.make_rdm12(ci, k, ne)
fock = lambda d1, d2: h1 @ d1 + np.einsum('prst,qrst->pq', eri, d2)
E4, ci, (d1, d2) = run_fci(no, (2, 2))
Ecat = run_fci(no, (2, 1))[0]
Gb = fock(d1, d2)
h2e = fci.direct_spin1.absorb_h1e(h1, eri, no, (1, 2), 0.5)
rem = [fci.addons.des_a(ci, no, (2, 2), p) for p in range(no)]
act = [E4*a - fci.direct_spin1.contract_2e(h2e, a, no, (1, 2)).reshape(a.shape) for a in rem]
G_ion = 2*np.array([[np.sum(act[p]*rem[q]) for q in range(no)] for p in range(no)])
assert abs(Gb - G_ion).max() < 1e-5 and abs(Gb - Gb.T).max() < 1e-5
a1, a2 = run_fci(5, (2, 2))[2]             # CASCI(4,5) on HF orbitals
Gc = fock(np.pad(a1, (0, no - 5)), np.pad(a2, (0, no - 5)))
assert abs(Gc - Gc.T).max() > 1e-3
dh = np.diag([2., 2.] + [0.]*(no - 2))
Gh = fock(dh, np.einsum('pq,rs->pqrs', dh, dh) - 0.5*np.einsum('ps,rq->pqrs', dh, dh))
assert abs(Gh - dh*mf.mo_energy).max() < 1e-5
Ib = ekt_ionization(Gb, d1, 1e-7)
assert -1e-5 < Ib - (Ecat - E4) < 1e-2
Gs = 0.5*(Gb + Gb.T)

tg = np.linspace(np.log(1e-4), np.log(15.0), 150)
extra = np.array([0.1, 0.5, 1.0, 2.0, 4.0])     # zero-weight output points
r = np.concatenate([np.exp(tg), extra])
wr = np.concatenate([np.exp(3*tg)*(tg[1] - tg[0]), 0*extra])
ct, wt = np.polynomial.legendre.leggauss(5)
ph = 2*np.pi*np.arange(8)/8
st = np.sqrt(1 - ct**2)
dirs = np.array([[s*np.cos(f), s*np.sin(f), z] for s, z in zip(st, ct) for f in ph])
wa = np.repeat(wt, 8)*2*np.pi/8
sph = (dft.numint.eval_ao(mol, (r[:, None, None]*dirs).reshape(-1, 3)) @ C).reshape(len(r), 40, no)
A = np.einsum('rap,raq->rpq', sph*(wr[:, None]*wa)[:, :, None], sph)
assert abs(A.sum(0) - np.eye(no)).max() < 1e-6
pts = np.outer(r, [0., 0., 1.])
ao = dft.numint.eval_ao(mol, pts, deriv=2) @ C
phi, dphi, lphi = ao[0], ao[1:4], ao[4] + ao[7] + ao[9]
R = []
for p in pts:
    with mol.with_rinv_origin(p):
        R.append(C.T @ mol.intor('int1e_rinv') @ C)
R = np.array(R)
def local(d, g):
    pd = phi @ d
    rho = (pd*phi).sum(1)
    tk = 0.5*((dphi @ d)*dphi).sum((0, 2))
    tw = ((2*(dphi*pd).sum(2))**2).sum(0)/(8*rho)
    return dict(rho=rho, e=((phi @ g)*phi).sum(1)/rho, t=tk/rho, tP=(tk - tw)/rho,
                tL=-0.5*(pd*lphi).sum(1)/rho, vH=np.einsum('rpq,pq->r', R, d))
W = local(d1, Gs)
pp = (phi[:, :, None]*phi[:, None, :]).reshape(len(r), -1)
cond = (pp @ d2.reshape(no*no, -1)).reshape(len(r), no, no)/W['rho'][:, None, None]
vh = np.einsum('rpq,rpq->r', cond, R) - W['vH']
assert abs(np.einsum('rpp->r', cond) - 3).max() < 1e-8
integ = lambda f: 4*np.pi*np.sum(wr*f)
EH = 0.5*np.einsum('pq,pqrs,rs', d1, eri, d1); Vee = 0.5*np.sum(eri*d2)
ExcWF = 0.5*integ(W['rho']*vh)
assert abs(EH + ExcWF - Vee) < 1e-5
assert abs(np.einsum('r,rpq->pq', W['vH'], A) - np.einsum('pqrs,rs', eri, d1)).max() < 1e-5
dl = 1e-3; k1 = len(tg) + 2
sten = pts[k1] + dl*np.vstack([np.eye(3), -np.eye(3)])
ms = dft.numint.eval_ao(mol, sten) @ C
lap_fd = (((ms @ d1)*ms).sum() - 6*W['rho'][k1])/dl**2
assert abs((W['t'][k1] - W['tL'][k1])*W['rho'][k1] - lap_fd/4) < 1e-5

def mrks(u):
    e, U = np.linalg.eigh(h1 + np.tensordot(u, A, 1))
    c = -Ib - e[1]
    d = 2*U[:, :2] @ U[:, :2].T
    K = local(d, 2*(U[:, :2]*(e[:2] + c)) @ U[:, :2].T)
    return vh + K['e'] - W['e'] + W['tP'] - K['tP'], K, e, c, d
def res_be(u):
    q = mrks(u)
    return q[1]['vH'] + q[0] - u
ub = newton(res_be, W['vH'] + vh, 1e-8)
vxc, K, eps, cb, dk = mrks(ub)
drho = integ(abs(K['rho'] - W['rho']))
assert 1e-4 < drho < 0.2
v_inv = K['e'] - K['tL'] + 4/r - K['vH']   # KS equations solved for vxc directly
assert r[0]*v_inv[0] > 3.5 and abs(vxc[0]) < 10
Tw, Ts = np.sum(Tm*d1), np.sum(Tm*dk)

print(f'B: Be, FCI/cc-pVDZ, {no} orbitals')
print(f'E(HF) = {mf.e_tot:.6f}, E(FCI) = {E4:.6f}, E(Be+) = {Ecat:.6f} Ha')
print(f'I_EKT = {Ib:.6f} Ha = {Ib*EV:.4f} eV')
print(f'I(DeltaFCI) = {Ecat - E4:.6f} Ha = {(Ecat - E4)*EV:.4f} eV')
print(f'max|G - G^T|: FCI {abs(Gb - Gb.T).max():.1e}, CASCI(4,5) {abs(Gc - Gc.T).max():.4f} Ha')
print(f'tr G = {np.trace(Gb):.6f}, V_ee = {Vee:.6f}, E_H = {EH:.6f} Ha')
print(f'shifted eps_1s = {eps[0] + cb:.6f}, eps_2s = {eps[1] + cb:.6f} Ha')
print(f'HF eps_1s = {mf.mo_energy[0]:.6f}, eps_2s = {mf.mo_energy[1]:.6f} Ha')
print(f'residual shift c = {cb:.6f} Ha, int|rhoKS - rhoWF| = {drho:.5f} electrons')
print(f'T = {Tw:.6f}, T_s = {Ts:.6f}, T_c = {Tw - Ts:.6f} Ha')
print(f'(1/2) int rho vhole = {ExcWF:.6f}, plus T_c = {ExcWF + Tw - Ts:.6f} Ha')
print('r(bohr) rhoWF rhoKS (1/bohr^3); vhole eKS eWF tauP_WF/rho tauP_KS/rho vxc (Ha)')
for i in range(len(tg), len(r)):
    print(f"{r[i]:.1f} {W['rho'][i]:.5f} {K['rho'][i]:.5f} {vh[i]:.5f} {K['e'][i]:.5f} "
          f"{W['e'][i]:.5f} {W['tP'][i]:.5f} {K['tP'][i]:.5f} {vxc[i]:.5f}")
print('r(bohr); tau_W/rho WF minus KS, direct-inversion vxc (Ha)')
for i in range(len(tg), len(r)):
    print(f"{r[i]:.1f} {W['t'][i] - W['tP'][i] - K['t'][i] + K['tP'][i]:.5f} {v_inv[i]:.5f}")
print(f'r = {r[0]:.0e} bohr: vxc(mRKS) = {vxc[0]:.4f} Ha, r*vxc(direct) = {r[0]*v_inv[0]:.4f} Ha bohr')
print('success')
```

Printed output:

```
A: M = 45 points, h = 0.5 bohr, Z = 3.0, N = 3 spinless
E(N) = -3.405119 Ha, E(N-1) = -3.207704 Ha
I = 0.197415 Ha, I_EKT = 0.197417 Ha
KS eps (Ha): -1.254716 -0.447604 -0.197415
max|G - G_Dyson| = 1.9e-15 Ha
max|G - G^T|: exact 1.4e-15, bare det 0.0527 Ha
max|formula - inversion|: RKS 4.3e-14, mRKS 4.2e-14 Ha
max|fixed point - inversion|: RKS 7.9e-12, mRKS 4.1e-14 Ha
x(bohr) rho(1/bohr) vhole eKS eWF tauP_WF/rho tauP_KS/rho vxc (Ha)
0.0 0.65096 -0.86739 -1.17142 -1.41983 0.40917 0.41064 -0.62045
1.0 0.42402 -0.79560 -0.79859 -1.01628 0.37449 0.35699 -0.56042
2.0 0.29692 -0.71219 -0.41205 -0.52546 0.12708 0.13131 -0.60301
4.0 0.12537 -0.49541 -0.23155 -0.26627 0.01341 0.01486 -0.46213
6.0 0.03290 -0.29375 -0.20390 -0.21559 0.00267 0.00230 -0.28169
9.0 0.00222 -0.14706 -0.19815 -0.20089 0.00026 0.00015 -0.14421
potential of rho(N-1)-rho(N) at x = 9.0 bohr: -0.14327 Ha
B: Be, FCI/cc-pVDZ, 14 orbitals
E(HF) = -14.572338, E(FCI) = -14.617410, E(Be+) = -14.276016 Ha
I_EKT = 0.341570 Ha = 9.2946 eV
I(DeltaFCI) = 0.341393 Ha = 9.2898 eV
max|G - G^T|: FCI 2.1e-08, CASCI(4,5) 0.0113 Ha
tr G = -10.156837, V_ee = 4.460572, E_H = 7.208207 Ha
shifted eps_1s = -4.145359, eps_2s = -0.341570 Ha
HF eps_1s = -4.732326, eps_2s = -0.309039 Ha
residual shift c = 0.002166 Ha, int|rhoKS - rhoWF| = 0.02120 electrons
T = 14.613405, T_s = 14.589066, T_c = 0.024339 Ha
(1/2) int rho vhole = -2.747634, plus T_c = -2.723295 Ha
r(bohr) rhoWF rhoKS (1/bohr^3); vhole eKS eWF tauP_WF/rho tauP_KS/rho vxc (Ha)
0.1 16.02197 16.04762 -3.47795 -4.01294 -4.58418 0.00325 0.00096 -2.90441
0.5 0.79185 0.78905 -1.85254 -4.12177 -4.68105 0.22644 0.20823 -1.27505
1.0 0.04178 0.04108 -0.78840 -2.51302 -2.76055 2.46783 2.49444 -0.56748
2.0 0.01619 0.01638 -0.48600 -0.34995 -0.37241 0.02760 0.00633 -0.44228
4.0 0.00118 0.00117 -0.28764 -0.34157 -0.35729 0.00655 0.00007 -0.26544
r(bohr); tau_W/rho WF minus KS, direct-inversion vxc (Ha)
0.1 -0.00791 -3.61267
0.5 -0.05059 -1.30909
1.0 0.02068 -0.43267
2.0 0.00061 -0.45289
4.0 -0.00019 -0.24988
r = 1e-04 bohr: vxc(mRKS) = -3.1577 Ha, r*vxc(direct) = 3.9377 Ha bohr
success
```
